# Spin and orbital terms of the negative nitrogen-vacancy centre: a numerical check

```python
# Result under test: two electrons in one degenerate e pair of C3v form exactly
# the terms 3A2, 1E and 1A1; repulsion inside e^2 puts them at 0, 2K and 4K.
# Symbols: x, y = the two e orbitals; a = the a1 orbital of the three carbons;
# (ij|kl) = repulsion of charge densities ij and kl; J=(xx|xx), Jp=(xx|yy),
# K=(xy|xy); U, V = on-site and intersite repulsion of orthogonalised hybrids.
# Energies are in eV unless a name says otherwise.
from itertools import permutations
import numpy as np
from scipy import constants as sc
from scipy.linalg import expm
from scipy.spatial.transform import Rotation
from pyscf import gto

HARTREE = sc.physical_constants['Hartree energy in eV'][0]
GHZ = sc.h * 1e9 / sc.e                 # one GHz expressed in eV
LATTICE = 3.57                          # angstrom, rough value for diamond
SCREEN = 4.0                            # chosen uniform screening divisor
TRIPLET_GAP = 2.2                       # chosen vertical triplet excitation
DELTA = 0.010                           # chosen orbital splitting +-DELTA
LAMBDA_GHZ = 10.0                       # chosen one-electron spin-orbit energy
TEMPERATURE = 300.0

I2 = np.eye(2)
PAULI = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
# columns: a1, ex, ey written on the three carbon sites
SITE = np.array([np.array([1, 1, 1]) / np.sqrt(3),
                 np.array([2, -1, -1]) / np.sqrt(6),
                 np.array([0, 1, -1]) / np.sqrt(2)]).T
CORNERS = np.array([[1, -1, -1], [-1, 1, -1], [-1, -1, 1]], float)
CARBONS = CORNERS * LATTICE / 4         # vacancy at the origin, N along [111]


def transform(eri, c):
    return np.einsum('pqrs,pi,qj,rk,sl->ijkl', eri, c, c, c, c, optimize=True)


def carbon_integrals(positions):
    """Screened repulsion integrals over a1, ex, ey built from sp3 hybrids."""
    mol = gto.M(atom=[['C', tuple(p)] for p in positions],
                basis='sto-3g', unit='Angstrom', verbose=0)
    overlap = mol.intor('int1e_ovlp')
    hybrid = np.zeros((15, 3))
    for i, p in enumerate(positions):
        o = 5 * i
        s12 = overlap[o, o + 1]
        norm = np.sqrt(1 - s12**2)      # 2s made orthogonal to 1s
        hybrid[o, i] = -0.5 * s12 / norm
        hybrid[o + 1, i] = 0.5 / norm
        hybrid[o + 2:o + 5, i] = -np.sqrt(3) / 2 * p / np.linalg.norm(p)
    c = hybrid @ SITE
    c = c / np.sqrt(np.diag(c.T @ overlap @ c))
    eri = transform(mol.intor('int2e'), c) * HARTREE / SCREEN
    return eri, c.T @ overlap @ c


def pair_basis(n):
    """Antisymmetric two-particle states of n spin-orbitals, as columns."""
    cols = []
    for p in range(n):
        for q in range(p + 1, n):
            v = np.zeros((n, n))
            v[p, q], v[q, p] = 1 / np.sqrt(2), -1 / np.sqrt(2)
            cols.append(v.ravel())
    return np.array(cols).T


def two_body(eri):
    m = eri.shape[0]
    v = np.einsum('ikjl,su,tv->isjtkulv', eri, I2, I2)
    return v.reshape(4 * m * m, 4 * m * m)


def one_body(h):
    unit = np.eye(h.shape[0])
    return np.kron(h, unit) + np.kron(unit, h)


def spin_ops(m):
    s = [one_body(np.kron(np.eye(m), p / 2)) for p in PAULI]
    return sum(q @ q for q in s), s[2]


def restrict(op, basis):
    return basis.T @ op @ basis


# ---- the six operations of C3v, from the geometry of the defect ----
zaxis = np.array([1, 1, 1]) / np.sqrt(3)
xaxis = np.array([2, -1, -1]) / np.sqrt(6)
frame = np.array([xaxis, np.cross(zaxis, xaxis), zaxis])
operations = []
for perm in permutations(range(3)):
    R = np.eye(3)[list(perm)]
    P = np.array([[float(np.allclose(R @ CORNERS[i], CORNERS[j]))
                   for i in range(3)] for j in range(3)])
    det = round(np.linalg.det(R))
    rotvec = Rotation.from_matrix(frame @ (det * R) @ frame.T).as_rotvec()
    u = expm(-0.5j * sum(r * p for r, p in zip(rotvec, PAULI)))
    operations.append((R, SITE.T @ P @ SITE, u))
IRREPS = {'A1': np.ones(6),
          'A2': np.array([np.linalg.det(R) for R, _, _ in operations]),
          'E': np.array([np.trace(R) - 1 for R, _, _ in operations])}


def content(chars):
    """Multiplicity of each irreducible representation."""
    out = {}
    for name, chi in IRREPS.items():
        n = np.real(np.dot(chi, chars)) / 6
        assert abs(n - round(n)) < 1e-6
        out[name] = int(round(n))
    return out


def text(mult):
    return '+'.join(k if n == 1 else str(n) + k for k, n in mult.items() if n)


# ---- symmetry content of e^2, from explicit two-electron states ----
B2 = pair_basis(4)
S2_full, Sz_full = spin_ops(2)
S2, Sz = restrict(S2_full, B2), restrict(Sz_full, B2)
trip, sing = S2 / 2, np.eye(6) - S2 / 2
chi_t, chi_s, chi_t_free, chi_s_free, chi_0, chi_1 = [], [], [], [], [], []
for R, D, u in operations:
    d = D[1:, 1:]
    g_full = np.kron(np.kron(d, I2), np.kron(d, I2))
    g = restrict(g_full, B2)
    chi_t.append(np.trace(trip @ g) / 3)
    chi_s.append(np.trace(sing @ g))
    chi_t_free.append(np.trace(S2_full / 2 @ g_full) / 3)
    chi_s_free.append(np.trace((np.eye(16) - S2_full / 2) @ g_full))
    square, twice = np.trace(d)**2, np.trace(d @ d)
    assert abs(chi_t[-1] - (square - twice) / 2) < 1e-10
    assert abs(chi_s[-1] - (square + twice) / 2) < 1e-10
    with_spin = restrict(np.kron(np.kron(d, u), np.kron(d, u)), B2)
    chi_0.append(np.trace(trip @ (np.eye(6) - Sz @ Sz) @ with_spin))
    chi_1.append(np.trace(Sz @ Sz @ with_spin))
triplet_terms, singlet_terms = content(chi_t), content(chi_s)
assert triplet_terms == {'A1': 0, 'A2': 1, 'E': 0}
assert singlet_terms == {'A1': 1, 'A2': 0, 'E': 1}
free_t, free_s = content(chi_t_free), content(chi_s_free)
assert free_t == free_s == {'A1': 1, 'A2': 1, 'E': 1}
sub_0, sub_1 = content(chi_0), content(chi_1)
assert sub_0 == {'A1': 1, 'A2': 0, 'E': 0}
assert sub_1 == {'A1': 0, 'A2': 0, 'E': 1}


def levels(H, basis, m):
    """Group eigenvalues; give energy, degeneracy, term label and vectors."""
    e, v = np.linalg.eigh(H)
    s2 = restrict(spin_ops(m)[0], basis)
    out, start = [], 0
    for stop in range(1, len(e) + 1):
        if stop < len(e) and e[stop] - e[stop - 1] < 1e-6:
            continue
        w = v[:, start:stop]
        spin2 = np.real(np.trace(w.conj().T @ s2 @ w)) / (stop - start)
        mult = int(round(np.sqrt(1 + 4 * spin2)))
        chars = []
        for _, D, _ in operations:
            g = np.kron(D[3 - m:, 3 - m:], I2)
            gg = restrict(np.kron(g, g), basis)
            chars.append(np.trace(w.conj().T @ gg @ w) / mult)
        out.append((e[start], stop - start, str(mult) + text(content(chars)), w))
        start = stop
    return out


def singlets(H, s2):
    """Singlet energies in rising order; triplets are pushed far up."""
    count = int(round(np.real(np.trace(np.eye(len(s2)) - s2 / 2))))
    return np.linalg.eigvalsh(H + 100 * s2)[:count]


# ---- energies of e^2 from computed integrals ----
eri3, ovl3 = carbon_integrals(CARBONS)
assert np.allclose(ovl3, np.eye(3), atol=1e-8)
for _, D, _ in operations:
    assert np.allclose(transform(eri3, D), eri3, atol=1e-6)
eri2 = eri3[1:, 1:, 1:, 1:]
J, Jp, K = eri2[0, 0, 0, 0], eri2[0, 0, 1, 1], eri2[0, 1, 0, 1]
H2 = restrict(two_body(eri2), B2)
terms = levels(H2, B2, 2)
assert [t[2] for t in terms] == ['3A2', '1E', '1A1']
assert [t[1] for t in terms] == [3, 2, 1]
assert np.allclose([t[0] for t in terms], [Jp - K, Jp + K, J + K], atol=1e-6)
assert K > 0 and abs(J - Jp - 2 * K) < 1e-6

# ---- both electrons on one carbon site, and the two-parameter site model ----
ce = SITE[:, 1:]
same_site = np.einsum('si,sj,sk,sl->ijkl', ce, ce, ce, ce)
W = restrict(two_body(same_site), B2)
double = [np.trace(t[3].T @ W @ t[3]) / t[1] for t in terms]
assert np.allclose(double, [0, 1 / 3, 2 / 3], atol=1e-6)
eri_site = transform(eri3, SITE.T)
U, V = eri_site[0, 0, 0, 0], eri_site[0, 0, 1, 1]
density = np.full((3, 3), V) + (U - V) * np.eye(3)
eri_uv = np.einsum('si,sj,st,tk,tl->ijkl', ce, ce, density, ce, ce)
e_uv = np.linalg.eigvalsh(restrict(two_body(eri_uv), B2))
assert np.allclose(e_uv - e_uv[0],
                   (U - V) * np.array([0, 0, 0, 1, 1, 2]) / 3, atol=1e-9)

# ---- controls: broken threefold symmetry, and a fourfold axis ----
moved = CARBONS.copy()
moved[0] *= 1 + 0.1 / np.linalg.norm(moved[0])      # 0.1 angstrom outward
eri_moved, ovl_moved = carbon_integrals(moved)
assert abs(ovl_moved[1, 2]) < 1e-8
s_moved = singlets(restrict(two_body(eri_moved[1:, 1:, 1:, 1:]), B2), S2)
split_moved = s_moved[1] - s_moved[0]
assert split_moved > 1e-3
side = 1.5
square_mol = gto.M(atom=[['H', (0, 0, 0)], ['H', (side, 0, 0)],
                         ['H', (side, side, 0)], ['H', (0, side, 0)]],
                   basis='sto-3g', unit='Angstrom', verbose=0)
c4 = np.array([[1, 0, -1, 0], [0, 1, 0, -1]], float).T
s4 = square_mol.intor('int1e_ovlp')
c4 = c4 / np.sqrt(np.diag(c4.T @ s4 @ c4))
eri4 = transform(square_mol.intor('int2e'), c4) * HARTREE
s_four = singlets(restrict(two_body(eri4), B2), S2)
assert np.min(np.diff(s_four)) > 1e-3

# ---- mixing with the other two-hole configurations of a1 and e ----
B3 = pair_basis(6)
S2_3 = restrict(spin_ops(3)[0], B3)
J_ae, K_ae = eri3[0, 0, 1, 1], eri3[0, 1, 0, 1]
hole_gap = TRIPLET_GAP - (J_ae - K_ae) + (Jp - K)
h_hole = np.kron(np.diag([hole_gap, 0, 0]), I2)
H3 = restrict(two_body(eri3) + one_body(h_hole), B3)
mixed = levels(H3, B3, 3)
first = {}
for t in mixed:
    first.setdefault(t[2], t)
ground = first['3A2'][0]
assert mixed[0][2] == '3A2' and abs(ground - (Jp - K)) < 1e-6
assert abs(first['3E'][0] - ground - TRIPLET_GAP) < 1e-6
mix_E, mix_A = first['1E'][0] - ground, first['1A1'][0] - ground
assert mix_E < 2 * K and mix_A < 4 * K
N_a = restrict(one_body(np.kron(np.diag([1., 0, 0]), I2)), B3)
vec_E = first['1E'][3]
weight = np.trace(vec_E.T @ N_a @ vec_E) / 2

# ---- hole levels ex and ey shifted by +DELTA and -DELTA, nothing else ----
strain2 = restrict(one_body(np.kron(np.diag([1., -1]), I2)), B2)
strain3 = restrict(one_body(np.kron(np.diag([0., 1, -1]), I2)), B3)
assert np.allclose(strain2 @ terms[0][3], 0, atol=1e-7)
s_pure = singlets(H2 + DELTA * strain2, S2)
split_pure = s_pure[1] - s_pure[0]
assert abs(split_pure - (np.sqrt(K**2 + 4 * DELTA**2) - K)) < 1e-6
s_mix = singlets(H3 + DELTA * strain3, S2_3)
split_mix = s_mix[1] - s_mix[0]
tiny = 1e-5
s_tiny = singlets(H3 + tiny * strain3, S2_3)
assert abs((s_tiny[1] - s_tiny[0]) / (2 * tiny) - weight) < 0.01 * weight

# ---- axial spin-orbit coupling inside e^2 ----
lam = LAMBDA_GHZ * GHZ
so = restrict(one_body(np.kron(PAULI[1], PAULI[2] / 2)), B2)
v_t = terms[0][3]
assert np.allclose(v_t.conj().T @ so @ v_t, 0, atol=1e-7)
so_shift = np.linalg.eigvalsh(H2 + lam * so)[0] - np.linalg.eigvalsh(H2)[0]
assert abs(so_shift + lam**2 / (4 * K)) < 1e-3 * lam**2 / (4 * K)

# ---- point-dipole splitting of the triplet; each carbon pair has weight 1/3 ----
g_e = abs(sc.physical_constants['electron g factor'][0])
mu_b = sc.physical_constants['Bohr magneton'][0]
r_cc = np.linalg.norm(CARBONS[0] - CARBONS[1])
dip = sc.mu_0 * (g_e * mu_b)**2 / (4 * np.pi * sc.h * (r_cc * 1e-10)**3) / 1e9
H_dip = np.zeros((4, 4), complex)
for i, j in ((0, 1), (1, 2), (2, 0)):
    n = frame @ (CARBONS[i] - CARBONS[j]) / r_cc
    sn = sum(a * p / 2 for a, p in zip(n, PAULI))
    dot = sum(np.kron(p, p) / 4 for p in PAULI)
    H_dip += dip * (dot - 3 * np.kron(sn, sn)) / 3
t0 = np.array([0, 1, 1, 0]) / np.sqrt(2)
D_num = np.real(H_dip[0, 0] - t0 @ H_dip @ t0)
assert abs(H_dip[0, 0] - H_dip[3, 3]) < 1e-10 and abs(H_dip[0, 3]) < 1e-10
assert abs(D_num - 0.75 * dip) < 1e-9

kT = sc.k * TEMPERATURE / sc.e
ratio = 2 / 3 * np.exp(-mix_E / kT)

print('SYMMETRY')
print('number of e^2 states:', B2.shape[1])
print('triplet orbital symmetry:', text(triplet_terms))
print('singlet orbital symmetries:', text(singlet_terms))
print('two different e shells, triplets:', text(free_t))
print('two different e shells, singlets:', text(free_s))
print('triplet sublevel ms=0:', text(sub_0), '; ms=+-1:', text(sub_1))
print('INPUTS')
print(f'lattice constant: {LATTICE / 10:.3f} nm')
print(f'carbon-carbon distance: {r_cc / 10:.4f} nm')
print(f'screening divisor: {SCREEN:.1f}')
print(f'vertical triplet excitation: {TRIPLET_GAP:.2f} eV')
print('REPULSION INSIDE e^2 (screened)')
print(f'J: {J:.4f} eV')
print(f"J': {Jp:.4f} eV")
print(f'K: {K:.4f} eV')
print(f"J - J': {J - Jp:.4f} eV ; 2K: {2 * K:.4f} eV")
for t, p in zip(terms, double):
    print(f'{t[2]}: degeneracy {t[1]}, energy {t[0] - terms[0][0]:.4f} eV, '
          f'same-site probability {p:.4f}')
print(f'site repulsions U: {U:.4f} eV ; V: {V:.4f} eV')
print(f'(U - V)/3: {(U - V) / 3:.4f} eV')
print('CONTROLS')
print(f'1E splitting from repulsion alone, one carbon moved 0.01 nm, orbitals only renormalised: {1e3 * split_moved:.2f} meV')
print('fourfold H4 square (side 0.15 nm, unscreened), first-order singlet energies in frozen minimal-basis orbitals, above lowest:',
      ', '.join(f'{x:.3f}' for x in s_four - s_four[0]), 'eV')
print('MIXING WITH OTHER a1-e CONFIGURATIONS')
print(f'a1-e hole gap: {hole_gap:.4f} eV')
print(f'1E above 3A2: {mix_E:.4f} eV (lowered by {2 * K - mix_E:.4f} eV)')
print(f'1A1 above 3A2: {mix_A:.4f} eV (lowered by {4 * K - mix_A:.4f} eV)')
print(f'weight w of a1-e hole configuration in 1E: {weight:.4f}')
print('OTHER NEGLECTED EFFECTS')
print(f'orbital splitting parameter delta: {1e3 * DELTA:.1f} meV')
print(f'1E splitting in pure e^2: {1e3 * split_pure:.3f} meV')
print(f'1E splitting with mixing: {1e3 * split_mix:.3f} meV')
print(f'linear estimate 2*delta*w: {2e3 * DELTA * weight:.3f} meV')
print(f'spin-orbit parameter: {LAMBDA_GHZ:.1f} GHz = {1e6 * lam:.2f} ueV')
print(f'axial spin-orbit shift of ms=0, without mixing: {1e3 * so_shift / GHZ:.4f} MHz')
print(f'point-dipole D: {D_num:.3f} GHz = {1e6 * D_num * GHZ:.2f} ueV')
print(f'thermal energy at {TEMPERATURE:.0f} K: {1e3 * kT:.2f} meV')
print(f'thermal population ratio 1E/3A2: {ratio:.2e}')
print('finished without a failed check')
```

Output:

```
SYMMETRY
number of e^2 states: 6
triplet orbital symmetry: A2
singlet orbital symmetries: A1+E
two different e shells, triplets: A1+A2+E
two different e shells, singlets: A1+A2+E
triplet sublevel ms=0: A1 ; ms=+-1: E
INPUTS
lattice constant: 0.357 nm
carbon-carbon distance: 0.2524 nm
screening divisor: 4.0
vertical triplet excitation: 2.20 eV
REPULSION INSIDE e^2 (screened)
J: 3.5456 eV
J': 2.4163 eV
K: 0.5646 eV
J - J': 1.1292 eV ; 2K: 1.1292 eV
3A2: degeneracy 3, energy 0.0000 eV, same-site probability -0.0000
1E: degeneracy 2, energy 1.1292 eV, same-site probability 0.3333
1A1: degeneracy 1, energy 2.2585 eV, same-site probability 0.6667
site repulsions U: 5.1197 eV ; V: 1.8949 eV
(U - V)/3: 1.0749 eV
CONTROLS
1E splitting from repulsion alone, one carbon moved 0.01 nm, orbitals only renormalised: 4.53 meV
fourfold H4 square (side 0.15 nm, unscreened), first-order singlet energies in frozen minimal-basis orbitals, above lowest: 0.000, 5.091, 5.290 eV
MIXING WITH OTHER a1-e CONFIGURATIONS
a1-e hole gap: 2.1517 eV
1E above 3A2: 0.5152 eV (lowered by 0.6141 eV)
1A1 above 3A2: 1.6656 eV (lowered by 0.5929 eV)
weight w of a1-e hole configuration in 1E: 0.1392
OTHER NEGLECTED EFFECTS
orbital splitting parameter delta: 10.0 meV
1E splitting in pure e^2: 0.354 meV
1E splitting with mixing: 2.516 meV
linear estimate 2*delta*w: 2.784 meV
spin-orbit parameter: 10.0 GHz = 41.36 ueV
axial spin-orbit shift of ms=0, without mixing: -0.1831 MHz
point-dipole D: 2.426 GHz = 10.03 ueV
thermal energy at 300 K: 25.85 meV
thermal population ratio 1E/3A2: 1.48e-09
finished without a failed check
```
